# The Lindhard string potential of an atomic row: verification in Python

```python
# RESULT UNDER TEST
# Lindhard's standard potential V(R) = Z1 Z2 e^2 [1/R - 1/sqrt(R^2 + C^2 a^2)]
# averaged along an atomic row of spacing d gives the string potential
#     U(r) = (Z1 Z2 e^2 / d) ln(1 + C^2 a^2 / r^2).
# r: distance from the row; z: position along it; a: screening length; C^2 = 3;
# e^2 means e^2/(4 pi eps0). Lengths are in nm, energies in eV, angles in rad.
# Example: boron ions along a <110> row of silicon.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import k0, i0e, exp1

Z1, Z2 = 5, 14
C2 = 3.0
energy = 1.0e6
low_energy = 5.0e4
u_thermal = 0.0075       # rough rms vibration per direction, room temperature
ion_mass_u = 11.009      # boron-11

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants['Bohr radius'][0] * 1e9
lattice = const.physical_constants['lattice parameter of silicon'][0] * 1e9
d = lattice / np.sqrt(2)
a = (9 * np.pi**2 / 128)**(1 / 3) * bohr / np.sqrt(Z1**(2 / 3) + Z2**(2 / 3))
c = C2 * a**2
strength = Z1 * Z2 * e2
K = strength / d


def atom_potential(R):
    # the standard potential, written without cancellation at large R
    s = np.sqrt(R**2 + c)
    return strength * c / (R * s * (R + s))


def string_formula(r):
    return K * np.log1p(c / r**2)


def string_quadrature(r):
    # line integral of the atomic potential, with z measured in units of r
    def f(t):
        return atom_potential(r * np.sqrt(1 + t * t))
    inner = quad(f, 0, 10, epsabs=0, epsrel=1e-11, limit=200)[0]
    outer = quad(f, 10, np.inf, epsabs=0, epsrel=1e-10, limit=200)[0]
    return 2 * r * (inner + outer) / d


# --- the line integral against the logarithm
worst_quad = 0.0
for x in (0.1, 0.5, 1.0, 5.0, 20.0):
    error = abs(string_quadrature(x * a) / string_formula(x * a) - 1)
    worst_quad = max(worst_quad, error)
assert worst_quad < 1e-7

# --- period average of an explicit sum over atoms
atoms = np.arange(-2000, 2001) * d


def row_sum(r, z):
    return atom_potential(np.sqrt(r**2 + (z - atoms)**2)).sum()


period_mean = 2 / d * quad(lambda z: row_sum(a, z), 0, d / 2,
                           epsabs=0, epsrel=1e-9, limit=100)[0]
assert abs(period_mean / string_formula(a) - 1) < 1e-6

# --- integral cut at |z| = L, and its missing tail
def cut_quadrature(r, L):
    f = lambda z: atom_potential(np.hypot(r, z)) / strength
    return 2 * quad(f, 0, L, epsabs=0, epsrel=1e-11, limit=200)[0]


s_a = np.sqrt(a**2 + c)
for L in (d / 2, 3 * d):
    cut = 2 * (np.arcsinh(L / a) - np.arcsinh(L / s_a))
    assert abs(cut_quadrature(a, L) / cut - 1) < 1e-8
tail = np.log(4) - cut_quadrature(a, 3 * d)
assert abs(tail / (c / (2 * (3 * d)**2)) - 1) < 0.01
own_cell = cut_quadrature(a, d / 2) / np.log(4)

# --- near and far limits, and the transverse force
near = 2 * K * np.log(np.sqrt(c) / (0.05 * a))
far = K * c / (30 * a)**2
assert abs(string_quadrature(0.05 * a) / near - 1) < 1e-3
assert abs(string_quadrature(30 * a) / far - 1) < 3e-3
step = 1e-3 * a
slope_U = (string_quadrature(a + step) - string_quadrature(a - step)) / (2 * step)
force_a = 2 * K * c / (a * (a**2 + c))
assert abs(-slope_U / force_a - 1) < 1e-5

# --- Fourier series of the row potential against the explicit sum
n = np.arange(1, 401)


def harmonics(r):
    s = np.sqrt(r**2 + c)
    return 4 * K * (k0(2 * np.pi * n * r / d) - k0(2 * np.pi * n * s / d))


for r in (a, 5 * a):
    for z in (0.0, 0.1 * d, 0.5 * d):
        series = string_formula(r) + np.sum(harmonics(r) * np.cos(2 * np.pi * n * z / d))
        assert abs(series - row_sum(r, z)) < 1e-5 * string_formula(r)

# --- trajectories past the discrete row (axial speed constant, small angles)
near_atoms = np.arange(-4, 5)[:, None] * d
r_start = 10 * a


def encounter(E, h):
    # 8 ions differ only in starting position along the row; leapfrog in z
    z = np.arange(8) / 8 * d
    r = np.full(8, r_start)
    angle0 = np.sqrt((string_formula(a) - string_formula(r_start)) / E)
    slope = np.full(8, -angle0)
    path = 2.4 * r_start / angle0

    def curvature(r, z):
        zeta = (z + d / 2) % d - d / 2
        R2 = r**2 + (zeta - near_atoms)**2
        S2 = R2 + c
        pull = 1 / (R2 * np.sqrt(R2)) - 1 / (S2 * np.sqrt(S2))
        return strength * r * pull.sum(axis=0) / (2 * E)

    r_min = r.copy()
    acc = curvature(r, z)
    for _ in range(int(path / h)):
        slope = slope + 0.5 * h * acc
        r = r + h * slope
        z = z + h
        acc = curvature(r, z)
        slope = slope + 0.5 * h * acc
        r_min = np.minimum(r_min, r)
    transverse = E * slope**2 + string_formula(np.abs(r))
    return r_min / a, transverse / string_formula(a), path


rmin_hi, ratio_hi, path_hi = encounter(energy, 0.001)
rmin_check = encounter(energy, 0.002)[0]
rmin_lo, ratio_lo, path_lo = encounter(low_energy, 0.001)
assert np.max(np.abs(rmin_hi - rmin_check)) < 0.01
assert np.max(np.abs(rmin_hi - 1)) < 0.05
change_hi = np.max(np.abs(ratio_hi - 1))
change_lo = np.max(np.abs(ratio_lo - 1))
assert change_hi < 0.03
assert change_lo > 3 * change_hi

# --- thermal vibration: Gaussian average of U over transverse displacements
def thermal_average(r):
    u2 = u_thermal**2
    f = lambda p: (p / u2 * np.exp(-(p - r)**2 / (2 * u2))
                   * i0e(r * p / u2) * string_formula(p))
    edges = [0, u_thermal, r + 2 * u_thermal, r + 12 * u_thermal]
    return sum(quad(f, lo, hi, limit=200)[0] for lo, hi in zip(edges, edges[1:]))


q = c / (2 * u_thermal**2)
axis_closed = K * (np.log(q) + np.euler_gamma + np.exp(q) * exp1(q))
assert abs(thermal_average(0.0) / axis_closed - 1) < 1e-6

# --- Moliere screening: row potential, single row and whole crystal
weights, rates = (0.35, 0.55, 0.10), (0.3, 1.2, 6.0)


def moliere_string(r):
    return 2 * K * sum(w * k0(b * r / a) for w, b in zip(weights, rates))


def moliere_atom(R):
    return strength / R * sum(w * np.exp(-b * R / a) for w, b in zip(weights, rates))


direct = 2 * a / d * quad(lambda t: moliere_atom(a * np.hypot(1, t)), 0, 100,
                          epsabs=0, epsrel=1e-9, limit=300)[0]
assert abs(direct / moliere_string(a) - 1) < 1e-6

basis = [(0, 0), (0, 0.25), (np.sqrt(2) / 4, 0.5), (np.sqrt(2) / 4, 0.75)]
rows = np.array([(x + i / np.sqrt(2), y + j) for x, y in basis
                 for i in range(-4, 5) for j in range(-4, 5)]) * lattice
centre = np.array([0, 0.625]) * lattice
close_point = np.array([0, 0.25 * lattice + a])
distances = np.sort(np.linalg.norm(rows - centre, axis=1))
assert np.ptp(distances[:6]) < 1e-9 and distances[6] > 1.1 * distances[0]


def crystal(point):
    return moliere_string(np.linalg.norm(rows - point, axis=1)).sum()


barrier = crystal(close_point) - crystal(centre)

# --- angles, energy scale, electronic energy loss (Lindhard-Scharff)
psi1 = np.sqrt(2 * K / energy)
psi_a = np.sqrt(string_formula(a) / energy)
E_scale = 2 * strength * d / a**2
assert (psi1 < a / d) and (energy > E_scale) and (low_energy < E_scale)
speed = np.sqrt(2 * energy * const.e / (ion_mass_u * const.atomic_mass))
speed_ratio = speed / const.physical_constants['atomic unit of velocity'][0]
assert speed_ratio < Z1**(2 / 3)   # range of use of the stopping estimate
stopping = (8 * np.pi * e2 * bohr * 8 / lattice**3 * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed_ratio)
loss = stopping * path_hi

print(f"Z1 = {Z1}, Z2 = {Z2}, C^2 = {C2:.0f}")
print(f"e^2/(4 pi eps0) = {e2:.5f} eV nm")
print(f"silicon lattice parameter = {lattice:.5f} nm")
print(f"row spacing d along <110> = {d:.5f} nm")
print(f"screening length a = {a:.5f} nm")
print(f"C a = {np.sqrt(c):.5f} nm")
print(f"Z1 Z2 e^2/d = {K:.2f} eV")
for r in (0.01, 0.02, 0.05, 0.10):
    print(f"U({r:.2f} nm): formula {string_formula(r):.3f} eV, "
          f"quadrature {string_quadrature(r):.3f} eV")
print(f"U(a): formula {string_formula(a):.3f} eV, period mean {period_mean:.3f} eV")
print(f"largest relative error, formula vs quadrature = {worst_quad:.1e}")
print(f"share of integral from |z| < d/2 at r = a: {100 * own_cell:.2f} %")
print(f"tail beyond L = 3d at r = a: {tail:.3e}; estimate {c / (18 * d**2):.3e}")
print(f"transverse force at r = a: {force_a:.0f} eV/nm")
print(f"row potential at r = a, beside an atom: {row_sum(a, 0):.1f} eV")
print(f"row potential at r = a, midway: {row_sum(a, d / 2):.2f} eV")
for m in (1, 10):
    print(f"first harmonic / U at r = {m} a: "
          f"{harmonics(m * a)[0] / string_formula(m * a):.3f}")
print(f"ion energy = {energy / 1e3:.0f} keV")
print(f"energy scale 2 Z1 Z2 e^2 d/a^2 = {E_scale / 1e3:.1f} keV")
print(f"psi1 = {psi1:.5f} rad = {np.degrees(psi1):.3f} deg")
print(f"a/d = {a / d:.5f}")
print(f"angle for turning at r = a: {psi_a:.5f} rad = {np.degrees(psi_a):.3f} deg")
print(f"trajectories past a static row start at r = {r_start / a:.0f} a; 8 starting phases")
for E, rm, ch, path in ((energy, rmin_hi, change_hi, path_hi),
                        (low_energy, rmin_lo, change_lo, path_lo)):
    print(f"{E / 1e3:.0f} keV: r_min/a from {rm.min():.4f} to {rm.max():.4f}")
    print(f"{E / 1e3:.0f} keV: largest transverse-energy change {100 * ch:.2f} %")
    print(f"{E / 1e3:.0f} keV: path followed {path:.2f} nm")
print(f"rough thermal amplitude per direction = {u_thermal:.4f} nm")
print(f"thermally averaged U at r = a: {thermal_average(a):.1f} eV")
print(f"thermally averaged U on the axis: {thermal_average(0.0):.1f} eV")
for m in (1, 5, 10):
    print(f"r = {m} a: standard {string_formula(m * a):.2f} eV, "
          f"Moliere {moliere_string(m * a):.2f} eV")
print(f"channel centre to each of 6 nearest rows = {distances[0]:.4f} nm")
print(f"Moliere crystal potential at channel centre = {crystal(centre):.2f} eV")
print(f"Moliere crystal barrier, centre to r = a at two of the six rows: {barrier:.1f} eV")
print(f"angle at channel centre for that barrier = "
      f"{np.degrees(np.sqrt(barrier / energy)):.3f} deg")
print(f"ion speed / Bohr velocity = {speed_ratio:.3f}")
print(f"electronic stopping estimate = {stopping:.0f} eV/nm")
print(f"energy loss over the 1 MeV path = {loss / 1e3:.2f} keV "
      f"({100 * loss / energy:.2f} %)")
print("verified")
```

Printed output:

```
Z1 = 5, Z2 = 14, C^2 = 3
e^2/(4 pi eps0) = 1.43996 eV nm
silicon lattice parameter = 0.54310 nm
row spacing d along <110> = 0.38403 nm
screening length a = 0.01585 nm
C a = 0.02746 nm
Z1 Z2 e^2/d = 262.47 eV
U(0.01 nm): formula 562.951 eV, quadrature 562.951 eV
U(0.02 nm): formula 278.104 eV, quadrature 278.104 eV
U(0.05 nm): formula 69.189 eV, quadrature 69.189 eV
U(0.10 nm): formula 19.081 eV, quadrature 19.081 eV
U(a): formula 363.864 eV, period mean 363.864 eV
largest relative error, formula vs quadrature = 2.2e-16
share of integral from |z| < d/2 at r = a: 99.27 %
tail beyond L = 3d at r = a: 2.839e-04; estimate 2.840e-04
transverse force at r = a: 24834 eV/nm
row potential at r = a, beside an atom: 3180.6 eV
row potential at r = a, midway: 11.02 eV
first harmonic / U at r = 1 a: 1.769
first harmonic / U at r = 10 a: 0.336
ion energy = 1000 keV
energy scale 2 Z1 Z2 e^2 d/a^2 = 308.0 keV
psi1 = 0.02291 rad = 1.313 deg
a/d = 0.04128
angle for turning at r = a: 0.01908 rad = 1.093 deg
trajectories past a static row start at r = 10 a; 8 starting phases
1000 keV: r_min/a from 0.9954 to 1.0069
1000 keV: largest transverse-energy change 0.02 %
1000 keV: path followed 20.16 nm
50 keV: r_min/a from 0.8283 to 1.1666
50 keV: largest transverse-energy change 37.89 %
50 keV: path followed 4.51 nm
rough thermal amplitude per direction = 0.0075 nm
thermally averaged U at r = a: 375.8 eV
thermally averaged U on the axis: 685.4 eV
r = 1 a: standard 363.86 eV, Moliere 344.19 eV
r = 5 a: standard 29.75 eV, Moliere 39.64 eV
r = 10 a: standard 7.76 eV, Moliere 6.38 eV
channel centre to each of 6 nearest rows = 0.2037 nm
Moliere crystal potential at channel centre = 14.91 eV
Moliere crystal barrier, centre to r = a at two of the six rows: 340.7 eV
angle at channel centre for that barrier = 1.057 deg
ion speed / Bohr velocity = 1.914
electronic stopping estimate = 649 eV/nm
energy loss over the 1 MeV path = 13.09 keV (1.31 %)
verified
```
